# Tunnelling exponent along a permittivity–barrier line at fixed equivalent thickness: verification in Python

```python
"""
Result under test: on the line k = 3.9 + 16.1 x, phi = 3.1 - 1.6 x (eV),
0 <= x <= 1, at constant mass and fixed equivalent oxide thickness (EOT),
the WKB exponent S = 2 * integral of kappa dz of a flat barrier rises
strictly with x, so it has no interior maximum.
Also tested: the oxide voltage and the mass ratio at which this fails.

Symbols: x position on the line; k relative permittivity; phi barrier from
the electron energy to the oxide band edge (eV); t physical thickness (nm);
V voltage across the oxide (V); mass in electron masses; T transmission.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import digamma

K0, K1 = 3.9, 20.0
PHI0, PHI1 = 3.1, 1.5
DK, DPHI = K1 - K0, PHI0 - PHI1
EOT = 1.0
MASS = 0.4
V_USE, V_HIGH = 0.5, 1.2
# kappa in 1/nm for unit mass and a barrier of 1 eV
KAPPA_UNIT = math.sqrt(2 * const.m_e * const.e) / const.hbar * 1e-9
KB_EV = const.k / const.e


def permittivity(x):
    return K0 + DK * x


def barrier(x):
    return PHI0 - DPHI * x


def thickness(x, eot=EOT):
    return eot * permittivity(x) / K0


def exponent_quad(x, volt=0.0, eot=EOT, mass_end=MASS):
    """Exponent from its definition; mass runs linearly to mass_end."""
    mass = MASS + (mass_end - MASS) * x
    area = quad(lambda u: math.sqrt(barrier(x) - volt * u), 0, 1,
                epsabs=1e-12, epsrel=1e-12)[0]
    return 2 * KAPPA_UNIT * math.sqrt(mass) * thickness(x, eot) * area


def exponent_closed(x, volt=0.0):
    a, b = math.sqrt(barrier(x)), math.sqrt(barrier(x) - volt)
    shape = (a * a + a * b + b * b) / (a + b)
    return 4 / 3 * KAPPA_UNIT * math.sqrt(MASS) * thickness(x) * shape


def log_slope_closed(x, volt=0.0):
    a, b = math.sqrt(barrier(x)), math.sqrt(barrier(x) - volt)
    return DK / permittivity(x) - 1.5 * DPHI / (a * a + a * b + b * b)


def log_slope_numeric(x, volt=0.0, mass_end=MASS, h=1e-4):
    up = exponent_quad(x + h, volt, mass_end=mass_end)
    down = exponent_quad(x - h, volt, mass_end=mass_end)
    return (math.log(up) - math.log(down)) / (2 * h)


def minus_log_transmission(x, volt, eot=EOT, kinetic=0.2, slices=600):
    """Schroedinger equation through a sliced barrier, right to left."""
    unit = KAPPA_UNIT * math.sqrt(MASS)
    k_left = unit * math.sqrt(kinetic)
    k_right = unit * math.sqrt(kinetic + volt)
    step = thickness(x, eot) / slices
    psi, dpsi = 1.0 + 0j, 1j * k_right
    for j in range(slices - 1, -1, -1):
        kap = unit * math.sqrt(barrier(x) - volt * (j + 0.5) / slices)
        ch, sh = math.cosh(kap * step), math.sinh(kap * step)
        psi, dpsi = psi * ch - dpsi * sh / kap, dpsi * ch - psi * kap * sh
    incident = (psi + dpsi / (1j * k_left)) / 2
    return -math.log(k_right / k_left / abs(incident) ** 2)


grid = np.linspace(0, 1, 101)

# closed exponent and slope against quadrature and finite differences
for volt in (0.0, V_USE, V_HIGH):
    for x in (0.0, 0.3, 0.7, 1.0):
        assert abs(exponent_quad(x, volt) / exponent_closed(x, volt) - 1) < 1e-9
        assert abs(log_slope_numeric(x, volt) - log_slope_closed(x, volt)) < 1e-5

# the main claim, from the definition, and the decreasing log slope
for volt in (0.0, V_USE):
    values = np.array([exponent_quad(x, volt) for x in grid])
    assert np.all(np.diff(values) > 0)
    assert np.all(np.diff(np.log(values), 2) < 0)

# stationary point of the extended line
x_star = (2 * PHI0 * DK - K0 * DPHI) / (3 * DK * DPHI)
search = minimize_scalar(lambda x: -exponent_quad(x), bounds=(0, 1.8),
                         method="bounded", options={"xatol": 1e-8})
assert abs(search.x - x_star) < 1e-4 and x_star > 1

# critical oxide voltage: quadratic for b = sqrt(phi - V) at x = 1
needed = 1.5 * DPHI * K1 / DK
b_crit = (-math.sqrt(PHI1) + math.sqrt(4 * needed - 3 * PHI1)) / 2
v_crit = PHI1 - b_crit ** 2
v_root = brentq(lambda v: log_slope_numeric(1.0, v), 0.3, 1.3)
assert abs(v_root - v_crit) < 1e-4
below = [exponent_quad(x, v_crit - 0.03) for x in grid]
above = [exponent_quad(x, v_crit + 0.03) for x in grid]
assert np.argmax(below) == 100 and 0 < np.argmax(above) < 100
peak_v = minimize_scalar(lambda x: -exponent_quad(x, V_HIGH), bounds=(0, 1),
                         method="bounded", options={"xatol": 1e-8})
assert 0.05 < peak_v.x < 0.99

# smallest end mass that keeps the exponent rising without oxide voltage
slope_end = log_slope_closed(1.0)
mass_ratio = 1 / (1 + 2 * slope_end)
mass_root = brentq(lambda r: log_slope_numeric(1.0, mass_end=r * MASS), 0.3, 1)
assert abs(mass_root - mass_ratio) < 1e-4
MASS_LOW = 0.2
peak_m = minimize_scalar(lambda x: -exponent_quad(x, mass_end=MASS_LOW),
                         bounds=(0, 1), method="bounded",
                         options={"xatol": 1e-8})
assert 0.05 < peak_m.x < 0.99

# WKB against the Schroedinger equation: doubling the EOT removes most of
# the prefactor; the rest is a field correction far below one percent of S
worst_wkb = 0.0
for x in (0.0, 0.5, 1.0):
    for volt in (0.0, V_USE):
        full = (minus_log_transmission(x, volt, 2 * EOT)
                - minus_log_transmission(x, volt, EOT))
        wkb = exponent_quad(x, volt, 2 * EOT) - exponent_quad(x, volt, EOT)
        worst_wkb = max(worst_wkb, abs(full / wkb - 1))
assert worst_wkb < 0.01
for volt in (0.0, V_USE):
    full = [minus_log_transmission(x, volt) for x in grid[::4]]
    assert np.all(np.diff(full) > 0)
full_high = [minus_log_transmission(x, V_HIGH) for x in grid]
x_full_high = grid[int(np.argmax(full_high))]
assert 0 < x_full_high < 1


# image lowering between two metal planes, u = z/t
def image_shape(u):
    return -2 * np.euler_gamma - digamma(u) - digamma(1 - u)


def image_green(u):
    def integrand(q):
        top = math.expm1(-2 * q * u) * math.expm1(-2 * q * (1 - u))
        return 1 + top / math.expm1(-2 * q)
    return 2 * quad(integrand, 1e-9, 120, limit=300)[0]


for u in (0.2, 0.5, 0.7):
    assert abs(image_green(u) - image_shape(u)) < 1e-5

OPT0, OPT1 = 2.1, 4.0
COULOMB = const.e / (16 * math.pi * const.epsilon_0) * 1e9  # eV nm
u_mid = (np.arange(8000) + 0.5) / 8000


def image_scale(x):
    return COULOMB / ((OPT0 + (OPT1 - OPT0) * x) * thickness(x))


def exponent_image(x):
    profile = barrier(x) - image_scale(x) * image_shape(u_mid)
    mean_root = np.mean(np.sqrt(np.clip(profile, 0, None)))
    return 2 * KAPPA_UNIT * math.sqrt(MASS) * thickness(x) * mean_root


assert np.all(np.diff([exponent_image(x) for x in grid]) > 0)

# two-band dispersion
GAP0, GAP1 = 9.0, 5.8


def exponent_two_band(x):
    gap = GAP0 + (GAP1 - GAP0) * x
    return exponent_quad(x) * math.sqrt(1 - barrier(x) / gap)


assert np.all(np.diff([exponent_two_band(x) for x in grid]) > 0)

# silica interlayer taking half of the EOT
layer = [exponent_quad(0, eot=EOT / 2) + exponent_quad(x, eot=EOT / 2)
         for x in grid]
assert np.all(np.diff(layer) > 0)

# uniform barrier lowering tolerated at zero oxide voltage
lowering = PHI1 - DPHI * K1 / (2 * DK)
for shift, rises in ((lowering - 0.03, True), (lowering + 0.03, False)):
    lowered = permittivity(grid) * np.sqrt(barrier(grid) - shift)
    assert (np.argmax(lowered) == 100) == rises

# thermal emission: cheapest energy is either 0 or the barrier top
TEMP = 400.0
s_end = exponent_quad(1.0)
t_cross = PHI1 / (KB_EV * s_end)
energy = np.linspace(0, PHI1, 2001)
for temp in (300.0, TEMP, t_cross - 10, t_cross + 10):
    cost = energy / (KB_EV * temp) + s_end * np.sqrt(1 - energy / PHI1)
    assert np.argmin(cost) == (0 if temp < t_cross else 2000)
assert all(exponent_quad(x) < barrier(x) / (KB_EV * TEMP) for x in grid)

print(f"EOT {EOT:.1f} nm; mass {MASS:.1f} electron masses")
print(f"kappa for unit mass and 1 eV: {KAPPA_UNIT:.4f} 1/nm")
print(f"x | k | phi (eV) | t (nm) | S at 0 V | S at {V_USE} V")
for x in (0, 0.25, 0.5, 0.75, 1):
    print(f"{x:.2f} | {permittivity(x):.3f} | {barrier(x):.2f} | "
          f"{thickness(x):.3f} | {exponent_quad(x):.2f} | "
          f"{exponent_quad(x, V_USE):.2f}")
print(f"ratio S(x=1)/S(x=0) at 0 V: {s_end / exponent_quad(0):.3f}")
for x in (0, 1):
    print(f"x={x}: dk/k {DK / permittivity(x):.4f}, "
          f"dphi/(2 phi) {DPHI / (2 * barrier(x)):.4f}, "
          f"slope of ln S {log_slope_closed(x):.4f}")
print(f"stationary point x*: {x_star:.4f} (outside the range)")
print(f"  k there {permittivity(x_star):.2f}, phi {barrier(x_star):.3f} eV")
print(f"a^2+ab+b^2 needed at x=1: {needed:.4f} eV")
print(f"b at the critical voltage: {b_crit:.4f} root-eV")
print(f"critical oxide voltage: {v_crit:.4f} V")
print(f"slope of ln S at x=1, {V_USE} V: {log_slope_closed(1, V_USE):.4f}")
print(f"slope of ln S at x=1, {V_HIGH} V: {log_slope_closed(1, V_HIGH):.4f}")
print(f"maximum at {V_HIGH} V: x {peak_v.x:.3f}, "
      f"k {permittivity(peak_v.x):.2f}, S {-peak_v.fun:.3f}")
print(f"  S at x=1, {V_HIGH} V: {exponent_quad(1, V_HIGH):.3f}")
print(f"  maximum of -ln T, Schroedinger: x {x_full_high:.2f}")
print(f"worst WKB error in S gained by doubling EOT: {100 * worst_wkb:.3f} %")
print(f"smallest allowed end-mass ratio without voltage: {mass_ratio:.4f}")
print(f"mass {MASS} to {MASS_LOW}: maximum at x {peak_m.x:.3f}, "
      f"k {permittivity(peak_m.x):.2f}")
print(f"  S there {-peak_m.fun:.2f}, "
      f"S at x=1 {exponent_quad(1, mass_end=MASS_LOW):.2f}")
print(f"optical permittivities: {OPT0} to {OPT1}")
for x in (0, 1):
    print(f"image lowering at mid-layer, x={x}: "
          f"{image_scale(x) * image_shape(0.5):.3f} eV, "
          f"S {exponent_image(x):.2f}")
print(f"two-band S, gaps {GAP0} to {GAP1} eV: "
      f"{exponent_two_band(0):.2f} to {exponent_two_band(1):.2f}")
print(f"S at x=1 with {EOT / 2} nm silica interlayer: {layer[-1]:.2f}")
print(f"tolerated uniform barrier lowering at 0 V: {lowering:.3f} eV")
print(f"thermal exponent at x=1, {TEMP:.0f} K: {PHI1 / (KB_EV * TEMP):.2f}")
print(f"temperature where it equals S at x=1: {t_cross:.0f} K")
print(f"S per hop with a mid-layer trap, x=1: {s_end / 2:.2f}")
for x in (0, 1):
    print(f"oxide field at {V_USE} V, x={x}: "
          f"{10 * V_USE / thickness(x):.2f} MV/cm")
print("done: every assertion held")
```

Output:

```
EOT 1.0 nm; mass 0.4 electron masses
kappa for unit mass and 1 eV: 5.1232 1/nm
x | k | phi (eV) | t (nm) | S at 0 V | S at 0.5 V
0.00 | 3.900 | 3.10 | 1.000 | 11.41 | 10.94
0.25 | 7.925 | 2.70 | 2.032 | 21.64 | 20.60
0.50 | 11.950 | 2.30 | 3.064 | 30.11 | 28.41
0.75 | 15.975 | 1.90 | 4.096 | 36.59 | 34.06
1.00 | 20.000 | 1.50 | 5.128 | 40.70 | 37.09
ratio S(x=1)/S(x=0) at 0 V: 3.567
x=0: dk/k 4.1282, dphi/(2 phi) 0.2581, slope of ln S 3.8701
x=1: dk/k 0.8050, dphi/(2 phi) 0.5333, slope of ln S 0.2717
stationary point x*: 1.2109 (outside the range)
  k there 23.40, phi 1.163 eV
a^2+ab+b^2 needed at x=1: 2.9814 eV
b at the critical voltage: 0.7501 root-eV
critical oxide voltage: 0.9373 V
slope of ln S at x=1, 0.5 V: 0.1607
slope of ln S at x=1, 1.2 V: -0.1663
maximum at 1.2 V: x 0.933, k 18.93, S 31.051
  S at x=1, 1.2 V: 30.884
  maximum of -ln T, Schroedinger: x 0.94
worst WKB error in S gained by doubling EOT: 0.005 %
smallest allowed end-mass ratio without voltage: 0.6479
mass 0.4 to 0.2: maximum at x 0.863, k 17.79
  S there 29.23, S at x=1 28.78
optical permittivities: 2.1 to 4.0
image lowering at mid-layer, x=0: 0.475 eV, S 8.45
image lowering at mid-layer, x=1: 0.049 eV, S 37.72
two-band S, gaps 9.0 to 5.8 eV: 9.24 to 35.05
S at x=1 with 0.5 nm silica interlayer: 26.06
tolerated uniform barrier lowering at 0 V: 0.506 eV
thermal exponent at x=1, 400 K: 43.52
temperature where it equals S at x=1: 428 K
S per hop with a mid-layer trap, x=1: 20.35
oxide field at 0.5 V, x=0: 5.00 MV/cm
oxide field at 0.5 V, x=1: 0.97 MV/cm
done: every assertion held
```
